# Magnon Sums: Bloch's Law, the Planar Logarithm and Tyablikov's Curie Temperature: verification in Python

```python
"""Magnon sums over the Brillouin zone and the spin-half Tyablikov Curie point.

Results under test, for H = -J sum_bonds [S_i.S_j + eta Sz_i Sz_j]:
  3D magnon density  zeta(3/2) (kT/(4 pi D))^(3/2)       (gap << kT << J S)
  2D magnon density  kT/(4 pi D) ln(kT/gap)              (gap << kT << J S)
  Tyablikov, spin 1/2, eta = 0:  T_C = T_meanfield / W,
  W = zone average of 1/(1 - gamma), gamma = mean of cos(k.delta).
Symbols: J exchange (meV), a lattice constant (nm), D = J S a^2 stiffness,
gap = z J S eta, z = 2*dim neighbours, sigma = <Sz>, kT in meV,
theta = kT a^2/(4 pi D), the dimensionless temperature.
"""
from functools import lru_cache
import numpy as np
import mpmath as mp
from scipy import constants
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import i0e, zeta

K_B = constants.k / constants.e * 1000.0      # meV per kelvin
S = 0.5
J = 10.0
a = 0.3
T = 6.0
gap = 0.01
kT = K_B * T
D = J * S * a**2
theta = kT * a**2 / (4 * np.pi * D)


@lru_cache(maxsize=4)
def gamma_grid(dim, L):
    """gamma on a midpoint grid; one octant or quadrant suffices by symmetry."""
    c = np.cos((np.arange(L) + 0.5) * np.pi / L)
    if dim == 2:
        return (c[:, None] + c[None, :]) / 2
    return (c[:, None, None] + c[None, :, None] + c[None, None, :]) / 3


def zone_average(f, dim, L):
    """Average over the zone; the 1/L error of a 1/k^2 peak in 3D is removed."""
    coarse = np.mean(f(gamma_grid(dim, L)))
    fine = np.mean(f(gamma_grid(dim, 2 * L)))
    return 2 * fine - coarse


def magnons_per_site(dim, energy_kT, energy_gap, L):
    z = 2 * dim
    return zone_average(
        lambda g: 1 / np.expm1((energy_gap + z * J * S * (1 - g)) / energy_kT),
        dim, L)


def polylog(order, delta):
    return float(mp.re(mp.polylog(order, mp.exp(-delta))))


# --- Exact spin operators on a 3 x 3 periodic cluster -----------------------
eta_test = 0.3
n_sites = 9
sz1 = np.diag([0.5, -0.5])
sp1 = np.array([[0.0, 1.0], [0.0, 0.0]])


def site_operator(op, i):
    return np.kron(np.kron(np.eye(2**i), op), np.eye(2**(n_sites - 1 - i)))


sz = [site_operator(sz1, i) for i in range(n_sites)]
sp = [site_operator(sp1, i) for i in range(n_sites)]
H = np.zeros((2**n_sites, 2**n_sites))
for x in range(3):
    for y in range(3):
        i = 3 * x + y
        for j in (3 * ((x + 1) % 3) + y, 3 * x + (y + 1) % 3):
            H -= J * ((1 + eta_test) * sz[i] @ sz[j]
                      + 0.5 * (sp[i] @ sp[j].T + sp[i].T @ sp[j]))
neighbours_of_0 = (1, 2, 3, 6)
commutator = sp[0] @ H - H @ sp[0]
formula = J * sum((1 + eta_test) * sz[l] @ sp[0] - sz[0] @ sp[l]
                  for l in neighbours_of_0)
assert np.allclose(commutator, formula, atol=1e-10)
one_flip = [2**i for i in range(n_sites)]
excitations = np.linalg.eigvalsh(H[np.ix_(one_flip, one_flip)]) - H[0, 0]
q = 2 * np.pi * np.arange(3) / 3
gamma_q = (np.cos(q)[:, None] + np.cos(q)[None, :]) / 2
assert np.allclose(excitations,
                   np.sort((4 * J * S * (1 + eta_test - gamma_q)).ravel()),
                   atol=1e-9)

# Stiffness: lattice energy at a small wavevector in a general direction.
k_small = np.array([0.02, 0.05, 0.03])        # 1/nm
lattice_energy = 6 * J * S * (1 - np.mean(np.cos(k_small * a)))
assert abs(lattice_energy / (D * k_small @ k_small) - 1) < 1e-4

# --- Three dimensions --------------------------------------------------------
bloch3 = zeta(1.5) * theta**1.5
sum3 = magnons_per_site(3, kT, 0.0, 60)
corrected3 = theta**1.5 * (zeta(1.5) + 0.75 * np.pi * theta * zeta(2.5))
# the omitted term is of relative order theta^2, about 3e-4 here
assert abs(sum3 / corrected3 - 1) < 6e-4
sum3_half = magnons_per_site(3, kT / 2, 0.0, 60)
excess = sum3 / bloch3 - 1
excess_half = sum3_half / (bloch3 / 2**1.5) - 1
assert 1.9 < excess / excess_half < 2.15      # correction is linear in T

delta = gap / kT
sum3_gap = magnons_per_site(3, kT, gap, 80)
corrected3_gap = theta**1.5 * (polylog(1.5, delta)
                               + 0.75 * np.pi * theta * polylog(2.5, delta))
assert abs(sum3_gap / corrected3_gap - 1) < 6e-4
tiny = 1e-4
assert abs((zeta(1.5) - polylog(1.5, tiny)) / (2 * np.sqrt(np.pi * tiny)) - 1) < 0.01

# --- Two dimensions ----------------------------------------------------------
log2 = theta * np.log(kT / gap)
continuum2 = -theta * np.log(-np.expm1(-delta))
sum2 = magnons_per_site(2, kT, gap, 1000)
corrected2 = continuum2 + 0.5 * np.pi * theta**2 * polylog(2, delta)
assert abs(sum2 / corrected2 - 1) < 4e-4
sum2_small_gap = magnons_per_site(2, kT, gap / 10, 1000)
growth = sum2_small_gap - sum2
assert abs(growth / (theta * np.log(10)) - 1) < 0.01

# --- Watson integral ---------------------------------------------------------
W = 3 * quad(lambda s: 2 * s * i0e(s * s)**3, 0, np.inf, limit=300)[0]
W_grid = zone_average(lambda g: 1 / (1 - g), 3, 60)
assert abs(W_grid - W) < 1e-5
# In 2D the gapless average grows without limit, by (2/pi) ln 2 per doubling.
growth_W2 = (np.mean(1 / (1 - gamma_grid(2, 800)))
             - np.mean(1 / (1 - gamma_grid(2, 400))))
assert abs(growth_W2 - 2 / np.pi * np.log(2)) < 1e-4

# --- Mean field from the thermal trace of one spin --------------------------


def single_spin_sigma(field, energy_kT):
    weights = np.exp(field * np.diag(sz1) / energy_kT)
    return float(np.sum(np.diag(sz1) * weights) / np.sum(weights))


def mean_field_kTc(z, eta):
    """kT at which the linear response to the neighbours' field reaches one."""
    h = 1e-3 * J

    def loop_gain(energy_kT):
        slope = (single_spin_sigma(h, energy_kT)
                 - single_spin_sigma(-h, energy_kT)) / (2 * h)
        return z * J * (1 + eta) * slope - 1
    return brentq(loop_gain, 0.1 * J, 10 * J)


kTmf3 = 6 * J / 4
eta2 = gap / (4 * J * S)
kTmf2 = 4 * J * (1 + eta2) / 4
assert abs(mean_field_kTc(6, 0.0) / kTmf3 - 1) < 1e-5
assert abs(mean_field_kTc(4, eta2) / kTmf2 - 1) < 1e-5
# One spin in a field obeys 1/2 - sigma = 2 sigma n(field).
s_one = single_spin_sigma(7.0, 5.0)
assert abs(0.5 - s_one - 2 * s_one / np.expm1(7.0 / 5.0)) < 1e-12

# --- Tyablikov self-consistency ---------------------------------------------


def tyablikov_residual(sigma, energy_kT, dim, eta, L):
    z = 2 * dim
    return 2 * sigma * zone_average(
        lambda g: 1 / np.tanh(z * J * sigma * (1 + eta - g) / (2 * energy_kT)),
        dim, L) - 1


def kT_at_sigma(sigma, dim, eta, L):
    return brentq(lambda t: tyablikov_residual(sigma, t, dim, eta, L),
                  0.01 * J, 3 * J, xtol=1e-10)


def solved_kTc(dim, eta, L):
    """Limit sigma -> 0, with the sigma^2 term removed."""
    return (4 * kT_at_sigma(0.03, dim, eta, L)
            - kT_at_sigma(0.06, dim, eta, L)) / 3


kTc3 = kTmf3 / W
kTc3_solved = solved_kTc(3, 0.0, 32)
assert abs(kTc3_solved / kTc3 - 1) < 2e-4
t_onset = kT_at_sigma(0.06, 3, 0.0, 32)
onset_ratio = 3 * t_onset / (6 * J) * (1 - t_onset / kTc3) / 0.06**2
assert abs(onset_ratio - 1) < 0.02

W2_log = np.log(8 / eta2) / np.pi
W2_grid = zone_average(lambda g: 1 / (1 + eta2 - g), 2, 400)
assert abs(W2_grid / W2_log - 1) < 1e-3
kTc2 = np.pi * J / np.log(16 * J / gap)
kTc2_solved = solved_kTc(2, eta2, 300)
assert abs(kTc2_solved / kTc2 - 1) < 1e-3

sigma_low = brentq(lambda s: tyablikov_residual(s, kT, 3, 0.0, 40),
                   0.4, 0.5, xtol=1e-13)
assert abs((0.5 - sigma_low) / sum3 - 1) < 0.01

# --- Worked example ----------------------------------------------------------
print(f"Spin S = {S}")
print(f"Exchange J = {J:.1f} meV")
print(f"Lattice constant a = {a:.1f} nm")
print(f"Temperature T = {T:.1f} K")
print(f"Gap = {gap:.3f} meV")
print(f"kT = {kT:.5f} meV")
print(f"Stiffness D = {D:.3f} meV nm^2")
print(f"theta = kT a^2/(4 pi D) = {theta:.6f}")
print(f"gap/kT = {delta:.5f}")
print(f"zeta(3/2) = {zeta(1.5):.6f}")
print(f"zeta(5/2) = {zeta(2.5):.6f}")
print(f"3D Bloch density = {bloch3 / a**3:.5f} nm^-3")
print(f"3D Bloch, magnons per site = {bloch3:.7f}")
print(f"3D with lattice correction, per site = {corrected3:.7f}")
print(f"3D direct zone sum, per site = {sum3:.7f}")
print(f"3D excess of sum over Bloch at T = {100 * excess:.3f} %")
print(f"3D excess of sum over Bloch at T/2 = {100 * excess_half:.3f} %")
print(f"3D Li_3/2(exp(-gap/kT)) = {polylog(1.5, delta):.5f}")
print(f"3D direct sum with gap, per site = {sum3_gap:.7f}")
print(f"3D change of sum due to gap = {100 * (sum3_gap / sum3 - 1):.2f} %")
print(f"2D ln(kT/gap) = {np.log(kT / gap):.5f}")
print(f"2D logarithmic density = {log2 / a**2:.5f} nm^-2")
print(f"2D logarithm, magnons per site = {log2:.6f}")
print(f"2D full continuum, per site = {continuum2:.6f}")
print(f"2D with lattice correction, per site = {corrected2:.6f}")
print(f"2D direct zone sum, per site = {sum2:.6f}")
print(f"2D direct sum with gap/10, per site = {sum2_small_gap:.6f}")
print(f"2D growth for gap/10, from sums = {growth:.6f}")
print(f"2D growth for gap/10, theta ln 10 = {theta * np.log(10):.6f}")
print(f"Watson integral W, Bessel form = {W:.7f}")
print(f"Watson integral W, zone sum = {W_grid:.7f}")
print(f"1/W = {1 / W:.6f}")
print(f"Cubic mean-field kT_MF = {kTmf3:.4f} meV")
print(f"Cubic mean-field T_MF = {kTmf3 / K_B:.2f} K")
print(f"Cubic Tyablikov kT_C = {kTc3:.4f} meV")
print(f"Cubic Tyablikov T_C = {kTc3 / K_B:.2f} K")
print(f"Cubic kT_C from self-consistency = {kTc3_solved:.4f} meV")
print(f"Onset: computed/predicted (1-T/T_C) at sigma 0.06 = {onset_ratio:.4f}")
print(f"Cubic Tyablikov 1/2 - sigma at T = {0.5 - sigma_low:.7f}")
print(f"Square gapless W growth per grid doubling = {growth_W2:.6f}")
print(f"Square anisotropy eta = {eta2:.6f}")
print(f"Square W_eta, logarithmic formula = {W2_log:.5f}")
print(f"Square W_eta, zone sum = {W2_grid:.5f}")
print(f"Square mean-field kT_MF = {kTmf2:.4f} meV")
print(f"Square mean-field T_MF = {kTmf2 / K_B:.2f} K")
print(f"Square Tyablikov kT_C, log formula = {kTc2:.4f} meV")
print(f"Square Tyablikov T_C, log formula = {kTc2 / K_B:.2f} K")
print(f"Square kT_C from self-consistency = {kTc2_solved:.4f} meV")
print("OK")
```

It prints:

```
Spin S = 0.5
Exchange J = 10.0 meV
Lattice constant a = 0.3 nm
Temperature T = 6.0 K
Gap = 0.010 meV
kT = 0.51704 meV
Stiffness D = 0.450 meV nm^2
theta = kT a^2/(4 pi D) = 0.008229
gap/kT = 0.01934
zeta(3/2) = 2.612375
zeta(5/2) = 1.341487
3D Bloch density = 0.07223 nm^-3
3D Bloch, magnons per site = 0.0019501
3D with lattice correction, per site = 0.0019695
3D direct zone sum, per site = 0.0019701
3D excess of sum over Bloch at T = 1.027 %
3D excess of sum over Bloch at T/2 = 0.506 %
3D Li_3/2(exp(-gap/kT)) = 2.14759
3D direct sum with gap, per site = 0.0016227
3D change of sum due to gap = -17.63 %
2D ln(kT/gap) = 3.94554
2D logarithmic density = 0.36075 nm^-2
2D logarithm, magnons per site = 0.032468
2D full continuum, per site = 0.032547
2D with lattice correction, per site = 0.032712
2D direct zone sum, per site = 0.032716
2D direct sum with gap/10, per site = 0.051601
2D growth for gap/10, from sums = 0.018885
2D growth for gap/10, theta ln 10 = 0.018948
Watson integral W, Bessel form = 1.5163861
Watson integral W, zone sum = 1.5163864
1/W = 0.659463
Cubic mean-field kT_MF = 15.0000 meV
Cubic mean-field T_MF = 174.07 K
Cubic Tyablikov kT_C = 9.8919 meV
Cubic Tyablikov T_C = 114.79 K
Cubic kT_C from self-consistency = 9.8920 meV
Onset: computed/predicted (1-T/T_C) at sigma 0.06 = 0.9968
Cubic Tyablikov 1/2 - sigma at T = 0.0019741
Square gapless W growth per grid doubling = 0.441272
Square anisotropy eta = 0.000500
Square W_eta, logarithmic formula = 3.08135
Square W_eta, zone sum = 3.08066
Square mean-field kT_MF = 10.0050 meV
Square mean-field T_MF = 116.10 K
Square Tyablikov kT_C, log formula = 3.2453 meV
Square Tyablikov T_C, log formula = 37.66 K
Square kT_C from self-consistency = 3.2460 meV
OK
```
